# Using a nonrelativistically contracted basis with an X2C Hamiltonian: verification in Python

```python
"""
Result under test: core functions contracted for a nonrelativistic atom give a
total energy that is too high with a scalar X2C Hamiltonian. The error grows
steeply with nuclear charge Z and sits mainly in the s functions. A bond length
feels only the change of that error along the bond: shift = -error'(r)/k.
That change depends strongly on the primitives. The AgH shifts printed here
belong to the ratio-3 set: with a denser silver s set (ratio 2.4, five outer s
primitives free) the free-valence shift is only about 0.0003 angstrom, while the
total-energy error stays near 32 Eh.

Symbols: T kinetic, V nuclear attraction, W = p.Vp, S overlap, c speed of light,
X small-component map, R renormalization, dm density matrix, k force constant.
Energies in hartree (Eh). All contraction errors refer to the same primitives,
uncontracted, with the same Hamiltonian. The electron repulsion is not
transformed. Nor is the operator r in <r>, so the X2C values of <r> overstate the
relativistic contraction: the exact Dirac radius falls by 4.0 % at Z=47 and
12.2 % at Z=79.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, null_space
from pyscf import gto, scf, lib

lib.num_threads(1)
c = 1.0 / constants.fine_structure


def x2c_hamiltonian(mol):
    """Spin-free one-electron X2C matrix in the uncontracted basis."""
    S, T = mol.intor("int1e_ovlp"), mol.intor("int1e_kin")
    V, W = mol.intor("int1e_nuc"), mol.intor("int1e_pnucp")
    n = len(S)
    zero = np.zeros_like(S)
    dirac = np.block([[V, T], [T, W / (4 * c**2) - T]])
    metric = np.block([[S, zero], [zero, T / (2 * c**2)]])
    vectors = eigh(dirac, metric)[1][:, n:]
    X = np.linalg.solve(vectors[:n].T, vectors[n:].T).T
    L = V + X.T @ T + T @ X - X.T @ T @ X + X.T @ W @ X / (4 * c**2)
    s, u = eigh(S)
    root, inverse_root = (u * np.sqrt(s)) @ u.T, (u / np.sqrt(s)) @ u.T
    q, v = eigh(inverse_root @ (S + X.T @ T @ X / (2 * c**2)) @ inverse_root)
    R = inverse_root @ ((v / np.sqrt(q)) @ v.T) @ root
    h = R.T @ L @ R
    return (h + h.T) / 2


def orthonormal(S, columns):
    s, u = eigh(columns.T @ S @ columns)
    keep = s > 1e-8
    return columns @ (u[:, keep] / np.sqrt(s[keep]))


def run_scf(h, S, eri, space, make_density, dm):
    """Closed-shell SCF with DIIS; 'space' spans the allowed orbitals."""
    focks, errors = [], []
    for cycle in range(80):
        j, k = scf.hf.dot_eri_dm(eri, dm, hermi=1)
        F = h + j - k / 2
        energy = 0.5 * np.sum(dm * (h + F))
        commutator = F @ dm @ S
        err = space.T @ (commutator - commutator.T) @ space
        if cycle and abs(err).max() < 2e-5:
            return energy, dm, F
        if cycle:
            focks, errors = (focks + [F])[-8:], (errors + [err.ravel()])[-8:]
            E = np.array(errors)
            scale = 1 / np.linalg.norm(E, axis=1)
            E = E * scale[:, None]
            w = scale * np.linalg.solve(E @ E.T + 1e-12 * np.eye(len(E)), scale)
            w /= w.sum()
            F = sum(wi * fi for wi, fi in zip(w, focks))
        dm = make_density(F)
    raise RuntimeError("SCF not converged")


def restricted_scf(h, S, eri, columns, nocc, dm):
    space = orthonormal(S, columns)

    def make_density(F):
        orbitals = space @ eigh(space.T @ F @ space)[1][:, :nocc]
        return 2 * orbitals @ orbitals.T
    return run_scf(h, S, eri, space, make_density, dm)[:2]


def heavy_atom_functions(mol):
    """For each l: AO indices (primitive, m) of atom 0, most diffuse first."""
    start, table = mol.ao_loc_nr(), {}
    for b in range(mol.nbas):
        if mol.bas_atom(b) == 0:
            table.setdefault(mol.bas_angular(b), []).append(
                (mol.bas_exp(b)[0], start[b]))
    return {l: np.array([[a + m for m in range(2 * l + 1)]
                         for _, a in sorted(rows)]) for l, rows in table.items()}


def ion_scf(h, S, eri, functions, occupied, dm):
    """Spherical closed-shell ion; returns energy, density, radial orbitals."""
    def radial(F):
        return {l: eigh(F[np.ix_(a[:, 0], a[:, 0])],
                        S[np.ix_(a[:, 0], a[:, 0])])[1]
                for l, a in functions.items()}

    def make_density(F):
        new = np.zeros_like(S)
        for l, orbitals in radial(F).items():
            filled = orbitals[:, :occupied[l]]
            for m in range(2 * l + 1):
                a = functions[l][:, m]
                new[np.ix_(a, a)] = 2 * filled @ filled.T
        return new
    space = orthonormal(S, np.eye(len(S)))
    energy, dm, F = run_scf(h, S, eri, space, make_density, dm)
    return energy, dm, radial(F)


def contraction(nao, functions, radial, occupied, free):
    """Occupied shells plus one valence s and p, plus free outer primitives."""
    unit, columns, used = np.eye(nao), [], set()
    for l, a in functions.items():
        used.update(a.ravel().tolist())
        count = 0 if free[l] >= len(a) else occupied[l] + (l < 2)
        for m in range(2 * l + 1):
            for n in range(count):
                column = np.zeros(nao)
                column[a[:, m]] = radial[l][:, n]
                columns.append(column)
            columns += [unit[a[i, m]] for i in range(min(free[l], len(a)))]
    columns += [unit[i] for i in range(nao) if i not in used]
    return np.array(columns).T


# ---------- one-electron ions: frozen nonrelativistic 1s function ----------
print("One-electron ions, 1s level")
frozen_errors = []
for symbol, Z in (("Na", 11), ("Cu", 29), ("Ag", 47), ("Au", 79)):
    basis = [[0, [0.012 * Z**2 * 2.3**i, 1.0]] for i in range(22)]
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis}, charge=Z - 1,
                spin=1, verbose=0)
    S = mol.intor("int1e_ovlp")
    h = x2c_hamiltonian(mol)
    e_nr, v_nr = eigh(mol.intor("int1e_kin") + mol.intor("int1e_nuc"), S)
    e_rel, v_rel = eigh(h, S)
    dirac_energy = c**2 * (np.sqrt(1 - (Z / c)**2) - 1)
    assert abs(e_nr[0] / (-Z**2 / 2) - 1) < 1e-4
    assert abs(e_rel[0] / dirac_energy - 1) < 5e-4
    phi = v_nr[:, 0]
    frozen = phi @ h @ phi
    error = frozen - e_rel[0]
    # the same error from the coupling to the removed functions
    space = orthonormal(S, np.eye(len(S)))
    ho, po = space.T @ h @ space, space.T @ S @ phi
    Q = null_space(po[None, :])
    eps, modes = eigh(Q.T @ ho @ Q)
    coupling = modes.T @ (Q.T @ ho @ po)
    partition = np.sum(coupling**2 / (eps - e_rel[0]))
    assert error > 0 and abs(partition / error - 1) < 1e-2
    a = np.array([mol.bas_exp(b)[0] for b in range(mol.nbas)])
    norm = (2 * a / np.pi)**0.75
    r_matrix = 2 * np.pi * np.outer(norm, norm) / np.add.outer(a, a)**2
    r_nr, r_rel = phi @ r_matrix @ phi, v_rel[:, 0] @ r_matrix @ v_rel[:, 0]
    assert abs(r_nr * Z / 1.5 - 1) < 1e-3 and r_rel < r_nr
    frozen_errors.append(error)
    print(f"Z={Z}: E nonrel {e_nr[0]:.3f}, Dirac {dirac_energy:.3f}, "
          f"X2C {e_rel[0]:.3f}, frozen {frozen:.3f} Eh")
    print(f"   frozen error {error:.4f} Eh, from coupling sum {partition:.4f} Eh; "
          f"<r> nonrel {r_nr:.5f}, X2C {r_rel:.5f} bohr")
assert all(x < y for x, y in zip(frozen_errors, frozen_errors[1:]))

# ---------- closed-shell ions supply the contractions ----------
primitives = {"Na": (13, 8), "Cu": (15, 10, 6), "Ag": (16, 11, 7)}
shells = {"Na": {0: 2, 1: 1}, "Cu": {0: 3, 1: 2, 2: 1},
          "Ag": {0: 4, 1: 3, 2: 2}}
lowest = (0.02, 0.05, 0.15)
FREE, STIFF = {0: 4, 1: 4, 2: 3}, {0: 1, 1: 1, 2: 1}
heavy_basis = {x: [[l, [lowest[l] * 3.0**i, 1.0]] for l, n in enumerate(ns)
                   for i in range(n)] for x, ns in primitives.items()}
ions, ion_error = {}, {}
print("Closed-shell ions, Hartree-Fock (primitive ratio 3)")
for symbol in primitives:
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: heavy_basis[symbol]},
                charge=1, verbose=0)
    S = mol.intor("int1e_ovlp")
    h_nr = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    h_rel = x2c_hamiltonian(mol)
    if symbol == "Na":
        library_h = scf.RHF(mol).sfx2c1e().get_hcore()
        assert np.allclose(eigh(h_rel, S)[0][:5], eigh(library_h, S)[0][:5],
                           rtol=1e-6)
    eri = mol.intor("int2e", aosym="s8")
    functions, occupied = heavy_atom_functions(mol), shells[symbol]
    nao, nocc = len(S), mol.nelectron // 2
    E_nr, dm_nr, rad_nr = ion_scf(h_nr, S, eri, functions, occupied,
                                  np.zeros_like(S))
    E_rel, dm_rel, rad_rel = ion_scf(h_rel, S, eri, functions, occupied, dm_nr)
    C_free = contraction(nao, functions, rad_nr, occupied, FREE)
    C_stiff = contraction(nao, functions, rad_nr, occupied, STIFF)
    C_s = contraction(nao, functions, rad_nr, occupied, {**FREE, 0: 99})
    control = restricted_scf(h_nr, S, eri, C_stiff, nocc, dm_nr)[0] - E_nr
    err_free, err_stiff, err_s = [
        restricted_scf(h_rel, S, eri, C, nocc, dm_rel)[0] - E_rel
        for C in (C_free, C_stiff, C_s)]
    assert abs(control) < 1e-5
    assert err_stiff > err_free > err_s > -1e-6
    assert err_s < 0.5 * err_free
    ions[symbol] = (dm_rel, rad_nr, rad_rel)
    ion_error[symbol] = err_free
    print(f"{symbol}+: E nonrel {E_nr:.4f}, X2C {E_rel:.4f}, "
          f"shift {E_rel - E_nr:.4f} Eh")
    print(f"   nonrel contraction, nonrel Hamiltonian: error {control:.1e} Eh")
    print(f"   nonrel contraction, X2C: error stiff {err_stiff:.5f}, "
          f"free valence {err_free:.5f}, all s free {err_s:.5f} Eh")
    print(f"   part of relativistic shift kept (free valence): "
          f"{100 * (1 + err_free / (E_rel - E_nr)):.2f} %")
assert ion_error["Na"] < ion_error["Cu"] < ion_error["Ag"]
assert ion_error["Ag"] > 0.1 and ion_error["Ag"] > 50 * ion_error["Na"]

# ---------- hydrides: what reaches the bond length ----------
h_basis = [[0, [0.08 * 3.5**i, 1.0]] for i in range(5)] + [[1, [0.8, 1.0]]]
step = 0.08


def bond_length(r, E):
    """Minimum of the parabola in 1/r through three points."""
    a, b, _ = np.polyfit(1 / r, E - E[1], 2)
    assert a > 0
    return -2 * a / b


penalty = {}
for symbol, centre in (("Na", 1.92), ("Ag", 1.70)):
    distances = centre + step * np.array([-1.0, 0.0, 1.0])
    ion_dm, rad_nr, rad_rel = ions[symbol]
    occupied, curves, guess = shells[symbol], {}, None
    for r in distances:
        mol = gto.M(atom=f"{symbol} 0 0 0; H 0 0 {r}", verbose=0,
                    basis={symbol: heavy_basis[symbol], "H": h_basis})
        S = mol.intor("int1e_ovlp")
        h_nr = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        h_rel = x2c_hamiltonian(mol)
        eri = mol.intor("int2e", aosym="s8")
        nao, nocc, n_ion = len(S), mol.nelectron // 2, len(ion_dm)
        functions = heavy_atom_functions(mol)
        if guess is None:
            guess = np.zeros_like(S)
            guess[:n_ion, :n_ion] = ion_dm
            guess[n_ion + 1, n_ion + 1] = 2.0
        full = np.eye(nao)
        E, guess = restricted_scf(h_rel, S, eri, full, nocc, guess)
        curves.setdefault("X2C uncontracted", []).append(E + mol.energy_nuc())
        jobs = [("nonrel uncontracted", h_nr, full)]
        for name, free in (("free", FREE), ("stiff", STIFF)):
            for kind, radial in (("X2C", rad_rel), ("nonrel", rad_nr)):
                jobs.append((f"{kind} contraction, {name}", h_rel, contraction(
                    nao, functions, radial, occupied, free)))
        for name, h, C in jobs:
            E = restricted_scf(h, S, eri, C, nocc, guess)[0]
            curves.setdefault(name, []).append(E + mol.energy_nuc())
    curves = {name: np.array(E) for name, E in curves.items()}
    reference = curves["X2C uncontracted"]
    r_ref = bond_length(distances, reference)
    r_nonrel = bond_length(distances, curves["nonrel uncontracted"])
    print(f"{symbol}H, distances {distances[0]:.2f}, {distances[1]:.2f}, "
          f"{distances[2]:.2f} angstrom")
    print(f"   bond length uncontracted: nonrel {r_nonrel:.4f}, "
          f"X2C {r_ref:.4f} angstrom")
    lengths = {}
    for name, E in curves.items():
        if "contraction," not in name:
            continue
        error = E - reference
        assert error.min() > -1e-6
        lengths[name] = bond_length(distances, E)
        print(f"   {name}: error {error[1]:.5f} Eh, change along bond "
              f"{1000 * (error[2] - error[0]):.4f} mEh")
        print(f"      bond length {lengths[name]:.4f}, "
              f"shift {lengths[name] - r_ref:+.5f} angstrom")
    penalty[symbol] = (lengths["nonrel contraction, free"]
                       - lengths["X2C contraction, free"])
    error = curves["nonrel contraction, free"] - reference
    force_constant = (reference[0] - 2 * reference[1] + reference[2]) / step**2
    predicted = -(error[2] - error[0]) / (2 * step) / force_constant
    actual = lengths["nonrel contraction, free"] - r_ref
    print(f"   force constant {force_constant:.4f} Eh/angstrom^2; shift from "
          f"slope {predicted:+.5f} angstrom")
    # finite step and anharmonicity limit the first-order slope estimate
    assert abs(predicted - actual) < 0.3 * abs(actual) + 2e-4
    if symbol == "Ag":
        assert r_ref < r_nonrel - 0.03
        assert abs(error[2] - error[0]) < 0.05 * error[1]
print(f"Nonrel minus X2C contraction, free valence: NaH {penalty['Na']:+.5f}, "
      f"AgH {penalty['Ag']:+.5f} angstrom")
assert abs(penalty["Ag"]) > abs(penalty["Na"])
print("all assertions hold")
```

It prints:

```
One-electron ions, 1s level
Z=11: E nonrel -60.500, Dirac -60.598, X2C -60.598, frozen -60.589 Eh
   frozen error 0.0090 Eh, from coupling sum 0.0090 Eh; <r> nonrel 0.13636, X2C 0.13593 bohr
Z=29: E nonrel -420.500, Dirac -425.316, X2C -425.316, frozen -424.093 Eh
   frozen error 1.2235 Eh, from coupling sum 1.2235 Eh; <r> nonrel 0.05172, X2C 0.05057 bohr
Z=47: E nonrel -1104.500, Dirac -1139.045, X2C -1139.044, frozen -1125.152 Eh
   frozen error 13.8924 Eh, from coupling sum 13.8924 Eh; <r> nonrel 0.03191, X2C 0.03005 bohr
Z=79: E nonrel -3120.499, Dirac -3434.587, X2C -3434.580, frozen -3239.195 Eh
   frozen error 195.3850 Eh, from coupling sum 195.3850 Eh; <r> nonrel 0.01899, X2C 0.01580 bohr
Closed-shell ions, Hartree-Fock (primitive ratio 3)
Na+: E nonrel -161.6609, X2C -161.8684, shift -0.2075 Eh
   nonrel contraction, nonrel Hamiltonian: error -1.3e-11 Eh
   nonrel contraction, X2C: error stiff 0.01507, free valence 0.01061, all s free 0.00004 Eh
   part of relativistic shift kept (free valence): 94.89 %
Cu+: E nonrel -1638.3950, X2C -1652.5261, shift -14.1312 Eh
   nonrel contraction, nonrel Hamiltonian: error -2.5e-12 Eh
   nonrel contraction, X2C: error stiff 2.68009, free valence 2.47931, all s free 0.05805 Eh
   part of relativistic shift kept (free valence): 82.46 %
Ag+: E nonrel -5195.4594, X2C -5309.8596, shift -114.4002 Eh
   nonrel contraction, nonrel Hamiltonian: error -6.3e-11 Eh
   nonrel contraction, X2C: error stiff 33.82819, free valence 31.87734, all s free 1.91338 Eh
   part of relativistic shift kept (free valence): 72.14 %
NaH, distances 1.84, 1.92, 2.00 angstrom
   bond length uncontracted: nonrel 1.9164, X2C 1.9149 angstrom
   X2C contraction, free: error 0.00000 Eh, change along bond 0.0008 mEh
      bond length 1.9149, shift -0.00003 angstrom
   nonrel contraction, free: error 0.01062 Eh, change along bond 0.0002 mEh
      bond length 1.9149, shift -0.00001 angstrom
   X2C contraction, stiff: error 0.00182 Eh, change along bond 0.0019 mEh
      bond length 1.9147, shift -0.00016 angstrom
   nonrel contraction, stiff: error 0.01686 Eh, change along bond 0.0115 mEh
      bond length 1.9144, shift -0.00051 angstrom
   force constant 0.1774 Eh/angstrom^2; shift from slope -0.00001 angstrom
AgH, distances 1.62, 1.70, 1.78 angstrom
   bond length uncontracted: nonrel 1.7802, X2C 1.7027 angstrom
   X2C contraction, free: error 0.00001 Eh, change along bond -0.0005 mEh
      bond length 1.7027, shift +0.00001 angstrom
   nonrel contraction, free: error 31.88028 Eh, change along bond -0.8544 mEh
      bond length 1.7187, shift +0.01607 angstrom
   X2C contraction, stiff: error 0.00202 Eh, change along bond -0.3965 mEh
      bond length 1.7100, shift +0.00738 angstrom
   nonrel contraction, stiff: error 33.84136 Eh, change along bond -2.4649 mEh
      bond length 1.7491, shift +0.04645 angstrom
   force constant 0.3437 Eh/angstrom^2; shift from slope +0.01554 angstrom
Nonrel minus X2C contraction, free valence: NaH +0.00002, AgH +0.01606 angstrom
all assertions hold
```
